# Interface-trap conductance of a MOS capacitor from measured capacitance and conductance

In a model MOS capacitor, the measured conductance divided by angular frequency has a maximum of 4.29 nF/cm² at 28.8 kHz. If this maximum is attributed directly to interface traps, it gives a trap density of $6.66\times10^{10}$ cm⁻² eV⁻¹. The model contains $1.00\times10^{11}$ cm⁻² eV⁻¹. One third of the traps seem to be missing, although the meter readings are free of error. The cause is the oxide, which takes part of the applied voltage and so hides part of the loss.

## Conventions and assumptions

All capacitances, conductances and charges are per unit gate area. Small signals vary as $e^{j\omega t}$. The meter reports a parallel capacitance $C_m$ and conductance $G_m$, so the measured admittance is

$$Y_m=G_m+j\omega C_m .$$

The semiconductor side, called the branch below, has admittance $Y_p=G_p+j\omega C_p$. Two abbreviations are used, both with the unit of capacitance:

$$g=\frac{G_m}{\omega},\qquad p=\frac{G_p}{\omega}.$$

The assumptions are:

- **A1.** The signal is small enough for a linear response.
- **A2.** The oxide is a lossless capacitance $C_{ox}$ of known value. Gate leakage and series resistance are negligible.
- **A3.** The semiconductor is in depletion, its depletion layer is lossless, minority carriers do not respond, and the interface is laterally uniform.

A1 and A2 suffice to find $G_p$. A3 is needed to call it the conductance of interface traps and to convert it into a trap density.

## Lemma 1: the series circuit

**Lemma.** Under A1 and A2,

$$\frac1{Y_m}=\frac1{j\omega C_{ox}}+\frac1{Y_p}.$$

**Proof.** Let $v$ be the small gate voltage and $\psi$ the resulting change of surface potential. The oxide carries the voltage $v-\psi$, so the gate charge changes by $C_{ox}(v-\psi)$. The current density is $i=j\omega C_{ox}(v-\psi)$. By charge neutrality the semiconductor and its traps take up the opposite charge, and the same current flows through them: $i=Y_p\psi$. Hence

$$v=(v-\psi)+\psi=\frac{i}{j\omega C_{ox}}+\frac{i}{Y_p}.$$

Division by $i$, with $Y_m=i/v$, proves the lemma. ∎

## Theorem: removal of the oxide

**Theorem.** Under A1 and A2, and unless $G_m=0$ and $C_m=C_{ox}$ together,

$$\boxed{\frac{G_p}{\omega}=\frac{\omega G_mC_{ox}^2}{G_m^2+\omega^2(C_{ox}-C_m)^2}}$$

$$C_p=C_{ox}\,\frac{C_m(C_{ox}-C_m)-g^2}{g^2+(C_{ox}-C_m)^2}.$$

If A3 also holds, $G_p$ is the interface-trap conductance.

**Proof.** Divide each admittance by $j\omega$ to obtain a complex capacitance. Since $1/j=-j$,

$$c_m=C_m-jg,\qquad c_p=C_p-jp .$$

A loss therefore appears as a negative imaginary part. Lemma 1, multiplied by $j\omega$, becomes $1/c_m=1/C_{ox}+1/c_p$. Solving for the branch gives

$$\frac1{c_p}=\frac{C_{ox}-c_m}{C_{ox}c_m},\qquad
c_p=C_{ox}\frac{C_m-jg}{\Delta+jg},\qquad \Delta=C_{ox}-C_m .$$

Multiply numerator and denominator by $\Delta-jg$. The denominator becomes $\Delta^2+g^2$, and the product in the numerator is

$$(C_m-jg)(\Delta-jg)=C_m\Delta-g^2-jg(C_m+\Delta).$$

Because $C_m+\Delta=C_{ox}$,

$$c_p=C_{ox}\frac{C_m\Delta-g^2-jgC_{ox}}{g^2+\Delta^2}.$$

The real part is $C_p$. Minus the imaginary part is

$$p=\frac{C_{ox}^2g}{g^2+\Delta^2}.$$

Inserting $g=G_m/\omega$ and multiplying numerator and denominator by $\omega^2$ gives the boxed formula. Under A3 no other process in the branch dissipates energy, so $G_p$ belongs to the traps. ∎

In the excluded case the meter sees the bare oxide: the branch is a short circuit and has no finite admittance to recover.

**Corollary (what the oxide does to the loss).** Solving for $c_m$ instead gives $c_m=C_{ox}c_p/(C_{ox}+c_p)$. The same multiplication by the conjugate yields

$$g=\frac{C_{ox}^2\,p}{(C_{ox}+C_p)^2+p^2}.$$

For $C_p>0$ and $p>0$ the measured $g$ is smaller than $p$. When $p\ll C_{ox}+C_p$, the reduction factor is the square of the voltage fraction $C_{ox}/(C_{ox}+C_p)$ reaching the semiconductor. The square has a plain origin: dissipated power is proportional to the square of the voltage across the lossy element.

If $C_{ox}\gg C_p$ and $C_{ox}\gg p$, then $g\to p$ and no correction is needed. If instead $C_p\gg C_{ox}$, as in strong accumulation, little voltage reaches the traps and the measured loss carries little information about them.

## Lemma 2: the loss of the traps

Take an n-type semiconductor whose traps exchange electrons with the conduction band. Let $D_{it}$ be their density per area and eV, uniform over several thermal energies around the Fermi level, which lies well inside the gap. Let $V_T=k_BT/q$, let $n_s$ be the equilibrium electron density at the surface, and define

$$\tau=\frac1{\sigma u n_s},$$

with capture cross section $\sigma$ and thermal speed $u$, both independent of energy.

**Lemma.** Under A1 and A3, with $x=\omega\tau$ and depletion capacitance $C_D$,

$$p=qD_{it}\frac{\ln(1+x^2)}{2x},\qquad C_p=C_D+qD_{it}\frac{\arctan x}{x}.$$

**Proof.** A trap level with occupancy $F$ obeys $\dot F=\sigma u n(1-F)-eF$, where $n$ is the instantaneous surface density and $e$ the emission rate. In equilibrium $F=f$ and $n=n_s$, so $e=\sigma u n_s(1-f)/f$. A positive $\psi$ attracts electrons: $\delta n=n_s\psi/V_T$ to first order. The linearized equation is

$$j\omega\,\delta F=\frac{1-f}{\tau}\frac{\psi}{V_T}-\left(\frac1\tau+\frac{1-f}{f\tau}\right)\delta F .$$

The bracket equals $1/(f\tau)$. Multiplication by $f\tau$ gives

$$\delta F=\frac{f(1-f)}{1+j\omega\tau f}\,\frac{\psi}{V_T}.$$

The level thus responds with time constant $f\tau$. The gate charge balancing the captured electrons is $q\int D_{it}\,\delta F\,dE$, with $E$ in eV. For the Fermi function $df/dE=-f(1-f)/V_T$, where $V_T$ is taken as a number of volts. Changing the variable from $E$ to $f$ turns the trap part of $c_p$ into

$$qD_{it}\int_0^1\frac{df}{1+jxf}=qD_{it}\frac{\ln(1+jx)}{jx}.$$

Now $\ln(1+jx)=\tfrac12\ln(1+x^2)+j\arctan x$. Dividing by $jx$ gives

$$qD_{it}\left[\frac{\arctan x}{x}-j\,\frac{\ln(1+x^2)}{2x}\right].$$

Adding the real $C_D$ and comparing with $c_p=C_p-jp$ proves the lemma. ∎

At low frequency $p\to qD_{it}x/2$ and $C_p\to C_D+qD_{it}$: the traps follow the signal and lose little energy per cycle. At high frequency $p\to qD_{it}\ln x/x$ and $C_p\to C_D$: the traps hardly change their charge. The loss is largest in between.

**Peak.** The derivative of $\ln(1+x^2)/(2x)$ is

$$\frac1{1+x^2}-\frac{\ln(1+x^2)}{2x^2},$$

which vanishes when $2x^2/(1+x^2)=\ln(1+x^2)$. With $s=x^2$, the difference $h(s)=2s/(1+s)-\ln(1+s)$ starts at zero and has $h'(s)=(1-s)/(1+s)^2$. It rises until $s=1$ and then falls without bound, so there is one positive root. Numerically $x=1.980$, where $p=0.4024\,qD_{it}$. Therefore

$$D_{it}=\frac{p_{\max}}{0.4024\,q}.$$

**A second case: one discrete level.** For a level of areal density $N$, put $C_t=qNf(1-f)/V_T$ and $y=\omega\tau f$. Then $c_p=C_D+C_t/(1+jy)$ and $p=C_ty/(1+y^2)$, with maximum $C_t/2$ at $y=1$. To see the measured curve, write $S=C_{ox}+C_D$ and use $c_m=C_{ox}-C_{ox}^2/(C_{ox}+c_p)$:

$$\frac1{C_{ox}+c_p}=\frac{1+jy}{S+C_t+jSy},\qquad
g=\frac{C_{ox}^2C_t\,y}{(S+C_t)^2+S^2y^2}.$$

Its maximum is at $y=1+C_t/S$. The oxide therefore changes the apparent response time as well as the height. The theorem removes both effects, whatever the energy distribution of the traps.

## The numbers

The example uses rough values for thermally oxidized n-type silicon at 300 K: a 10 nm oxide, donor density $N_D=10^{16}$ cm⁻³ and 0.20 V of depletion band bending. The cross section is $10^{-15}$ cm² and the thermal speed $2\times10^7$ cm/s. They give $n_s=4.37\times10^{12}$ cm⁻³, $\tau=11.45$ µs, $C_{ox}=345.31$ nF/cm² and $qD_{it}=16.02$ nF/cm².

The depletion capacitance follows from Poisson's equation. Let $b$ be the local band bending divided by $V_T$. The electron density is $N_De^{-b}$, and

$$b''=\frac{1-e^{-b}}{L_D^2},\qquad L_D^2=\frac{\varepsilon_sV_T}{qN_D},$$

where $\varepsilon_s$ is the silicon permittivity. Multiplying by $b'$ and integrating from the neutral bulk gives $|b'|=H/L_D$ with $H=\sqrt{2(b+e^{-b}-1)}$. By Gauss's law the depletion charge is $\varepsilon_sV_TH/L_D$. Its derivative with respect to the surface value of $V_Tb$ is

$$C_D=\frac{\varepsilon_s}{L_D}\frac{1-e^{-b}}{H}=69.00\ \text{nF/cm}^2 .$$

Synthetic readings at 30 kHz are $C_m=63.319$ nF/cm² and $G_m=808.82$ µS/cm². With $\omega=1.88496\times10^5$ rad/s, $g=4.2909$ nF/cm² and $\Delta=345.313-63.319=281.994$ nF/cm². Hence, with capacitances in nF/cm²,

$$p=\frac{345.313^2\times4.2909}{4.2909^2+281.994^2}
=\frac{511652}{79539}=6.433 .$$

The real part gives $C_p=77.44$ nF/cm². Lemma 2 offers a comparison that does not use the readings: $x=2.158$ gives $p=16.02\times0.4015=6.43$ nF/cm².

The linearization was tested separately by integrating the nonlinear capture and emission equations in time, with a 1 mV gate signal at the corrected peak frequency. The simulated meter readings, passed through the theorem, gave 6.446 nF/cm²; the analytic peak is 6.447 nF/cm².

That peak lies at 27.5 kHz and returns $D_{it}=1.00\times10^{11}$ cm⁻² eV⁻¹. The missing third is now accounted for. At 30 kHz the voltage fraction is $345.31/(345.31+77.44)=0.817$, and its square is 0.667. This nearly equals the ratio of the raw to the true trap density, 0.666, which compares two peaks at slightly different frequencies.

The raw peak lies at a higher frequency, 28.8 kHz, because $C_p$ falls with frequency. Put $A=C_{ox}+C_p$ and differentiate the logarithm of the corollary with respect to $\ln\omega$, denoted by a prime:

$$\frac{g'}g=\frac{p'}p\,\frac{A^2-p^2}{A^2+p^2}-\frac{2AC_p'}{A^2+p^2}.$$

Here $p<A$. Up to the true peak $p'\ge0$, while $C_p'<0$, so $g$ is still rising there. Its maximum must come later.

## Remarks on errors

**Remark 1: the oxide capacitance.** Hold the readings fixed and vary the assumed $C_{ox}$. From $1/c_p=1/c_m-1/C_{ox}$,

$$dc_p=-c_p^2\,\frac{dC_{ox}}{C_{ox}^2}.$$

Since $c_p^2=C_p^2-p^2-2jC_pp$ and $dp=-\operatorname{Im}dc_p$, it follows that $dp=-2C_pp\,dC_{ox}/C_{ox}^2$, or

$$\frac{d\ln p}{d\ln C_{ox}}=-\frac{2C_p}{C_{ox}}.$$

At the peak this is $-0.451$. An oxide capacitance assumed 5% too low raises the extracted peak value by 2.4%. The sensitivity grows with $C_p$, so the extraction becomes unreliable towards accumulation.

**Remark 2: series resistance.** Let a resistance $r$, in Ω cm², remain in the data. The extraction then returns $Y'$ with $1/Y'=1/Y_p+r$. To first order in $rY_p$, $Y'=Y_p-rY_p^2$. Inserting $Y_p=\omega(p+jC_p)$ and taking the real part,

$$\delta p\simeq r\omega(C_p^2-p^2).$$

Above the peak, this false loss grows with frequency while the trap loss falls. For a circular gate of $10^{-3}$ cm² and a rough mobility of 1200 cm²/Vs, the resistance of current spreading into a thick substrate can be estimated by treating the gate area as an equipotential disc of radius $a=0.0178$ cm. It is $\rho/(4a)\approx7.3$ Ω, with resistivity $\rho=1/(q\mu N_D)=0.52$ Ω cm and mobility $\mu$, so $r\approx7.3\times10^{-3}$ Ω cm². For a substrate much thicker than $a$ this is a slight underestimate. The gate impedance at 1 MHz is about 2.8 kΩ, far above the spreading resistance, so the current density is nearly uniform over the gate; the resistance is then $8\rho/(3\pi^2a)$, 8% higher. A finite wafer works the other way: with an ideal back contact 525 µm below the gate, the uniform-current value is about 6.8 Ω. With the equipotential value, the error in $p$ is 0.12% at the peak but 23% at 1 MHz. The latter can be followed by hand: the theorem gives $C_p=69.3$ nF/cm² at 1 MHz, hence $\delta p\simeq0.22$ nF/cm² against a true 0.952 nF/cm². Contact resistance would add to this. A known $r$ should be subtracted from $1/Y_m$ before the theorem is applied.

**Remark 3: gate leakage.** A small conductance $g_L$ across the oxide changes its impedance by

$$\frac1{g_L+j\omega C_{ox}}-\frac1{j\omega C_{ox}}\simeq\frac{g_L}{(\omega C_{ox})^2},$$

to first order in $g_L$. It acts as the resistance of Remark 2, but one that grows towards low frequency. With this placement a 1% error at the peak requires $g_L=220$ µS/cm². The leakage current must then continue through the branch, which passes no direct current. In depletion, majority carriers that tunnel between the gate and the conduction band reach the bulk directly, so their conductance shunts oxide and branch together. It adds $g_L/\omega$ to $g$, and by the corollary $\delta p\simeq(g_L/\omega)(C_{ox}+C_p)^2/C_{ox}^2$ for $p\ll C_{ox}+C_p$. A 1% error at the peak then needs only $g_L\approx7.4$ µS/cm², and such a $g_L$ should be subtracted from $G_m$ before the theorem is applied. Both figures count the circuit effect; a steady leakage current could also disturb the trap occupancy.

Tunnelling through the whole oxide may be sized by $(2q^2/h)Me^{-2\kappa t_{ox}}$, with $t_{ox}$ the oxide thickness, $M=10^{15}$ cm⁻² channels and $\kappa$ the decay constant for a 3.1 eV barrier and a mass of 0.42 electron masses. The exponent is 117 and the conductance of order $10^{-34}$ µS/cm², which is negligible. Conduction through oxide defects is not included in this estimate.

**Remark 4: signal amplitude.** With a 30 mV gate amplitude at the same frequency, the nonlinear trap equations give an extracted $p$ that is 7.6% below the small-signal value. About 24 mV then falls across the semiconductor, close to $V_T=25.9$ mV, so A1 no longer holds. The calculation keeps $C_D$ constant and isolates the nonlinearity of the traps.

**Remark 5: a nonuniform interface.** Local charges make the surface potential vary along the interface, which spreads $\tau$ because $n_s$ depends exponentially on potential. Treat the interface as parallel patches with a Gaussian spread of 50 mV, keeping $D_{it}$ and the mean potential fixed. The peak of $p$ drops by 39.9% and moves to 33.6 kHz. The removal of the oxide remains valid for the total branch admittance if the patches share the same small signal $\psi$, as these figures assume. For patches so wide that each has its own oxide in series and its own $C_D$, the extracted peak drops by a similar 39.5% but lies at 29.4 kHz, so the height is insensitive to the patch model and the position is not. What fails is the factor 0.4024: used unchanged, it would give about $0.60\times10^{11}$ cm⁻² eV⁻¹. If the spread is Gaussian and $D_{it}$ is uniform, as assumed here, the width of the peak of $G_p/\omega$, after removal of the oxide, can be used to find the spread and the appropriate factor.

## The model beside real silicon devices

The assumed trap density is high for a well-annealed thermal oxide on silicon, where roughly $10^{10}$ cm⁻² eV⁻¹ near midgap is attainable. A 10 nm oxide is thick compared with the gate insulators of advanced logic transistors; in much thinner films tunnelling can invalidate A2. In this example the oxide field is at most about 0.12 MV/cm. This upper estimate adds the depletion charge and the charge of all traps in the gap, but leaves out fixed oxide charge. Breakdown of good thermal oxide is roughly at 10 MV/cm. With a rough intrinsic density of $10^{10}$ cm⁻³, the surface hole density is about $5\times10^{-6}$ of the electron density, so hole capture is negligible for comparable capture coefficients. Of the departures sized here, lateral nonuniformity matters most for the trap density: the chosen 50 mV spread lowers the inferred value by 40%, more than neglecting the oxide does in the uniform model.

Near inversion, minority carriers add a loss of their own, and bulk traps can do so in depletion. The theorem still gives the branch conductance, but cannot tell these losses from interface traps. Their dependence on bias, frequency and temperature can help to separate them. The readings at the other frequencies are listed in the numerical output.

## Numbers as computed

```
Temperature: 300 K
Oxide thickness: 10.0 nm
Relative permittivity, oxide: 3.9
Relative permittivity, silicon: 11.7
Donor density: 1.00e+16 cm^-3
Band bending: 0.20 V
Input Dit: 1.000e+11 cm^-2 eV^-1
Capture cross section: 1.0e-15 cm^2
Thermal speed: 2.0e+07 cm/s
Gate area: 1.0e-03 cm^2
Thermal voltage: 25.852 mV
Surface electron density: 4.367e+12 cm^-3
Trap time tau: 11.450 us
Cox: 345.3133 nF/cm^2
CD: 68.9993 nF/cm^2
q*Dit: 16.0218 nF/cm^2
f [kHz], Cm [nF/cm^2], Gm [uS/cm^2], Gp/w [nF/cm^2]
    1    68.2062      2.3260    0.5749
   10    66.8758    189.7657    4.6447
   30    63.3190    808.8190    6.4327
  100    59.7395   1897.7765    4.4158
 1000    57.7504   4149.2317    0.9522
30 kHz: w = 1.88496e+05 rad/s
30 kHz: Gm/w = 4.2909 nF/cm^2
30 kHz: Cox-Cm = 281.9943 nF/cm^2
30 kHz: denominator = 79539.19 (nF/cm^2)^2
30 kHz: Cp = 77.4388 nF/cm^2
Peak w*tau: 1.9803; Gp/(w*q*Dit): 0.4024
Corrected peak frequency: 27.525 kHz
Corrected peak Gp/w: 6.4467 nF/cm^2
Dit from corrected peak: 1.000e+11 cm^-2 eV^-1
Raw peak frequency: 28.806 kHz
Raw peak Gm/w: 4.2930 nF/cm^2
Dit from raw peak: 6.659e+10 cm^-2 eV^-1
Time-domain Gp/w, 1 mV gate: 6.4461 nF/cm^2
Change at 30 mV gate: -7.58 %
Sensitivity to Cox at peak: -0.4513
Change if Cox is 5% low: 2.42 %
Rough electron mobility: 1200 cm^2/Vs
Spreading resistance: 7.29 ohm
Its error at peak: 0.118 %
Its error at 1 MHz: 23.12 %
Leakage for 1% error: 220.4 uS/cm^2
Tunnel barrier: 3.1 eV; mass: 0.42 m_e
Tunnel channel density: 1.0e+15 cm^-2
Tunnelling exponent: 116.9
Tunnelling estimate: 1.3e-34 uS/cm^2
Oxide field, upper size: 0.122 MV/cm
Rough ni: 1.0e+10 cm^-3; gap: 1.12 eV
Surface hole/electron ratio: 5.2e-06
Potential fluctuation, std: 50 mV
Its peak change: -39.9 %
Its peak frequency: 33.58 kHz
```
